# The local plasma formula for C6 and why it needs a gap: a program that tests the result

```python
# Result under test (Hartree atomic units): local plasma response gives
#   C6 = 3/(16 pi^1.5) * double integral of sqrt(n n')/(sqrt n + sqrt n').
# Without a cutoff or a gap the density tail makes alpha(0) infinite and C6 too large.
# n: electron density; u: imaginary frequency; alpha(iu): dipole polarizability;
# wp^2 = 4 pi n: plasma frequency squared; kappa: tail decay, n ~ exp(-2 kappa r);
# VV10 pole: w0^2 = C |grad n / n|^4 + wp^2/3.
import numpy as np
import mpmath as mp
from scipy.linalg import eigh, solve
from scipy.constants import physical_constants
from pyscf import gto, dft, lib

pi = np.pi
C_VV10 = 0.0093
LOG_STEP = 0.4
u_grid = np.exp(np.arange(-26.0, 12.0, LOG_STEP))


def alpha_local(freqs, density, weight, pole_sq):
    strength = weight * density
    return np.array([np.sum(strength / (pole_sq + u * u)) for u in freqs])


def c6_from_alpha(alpha):
    return 3 / pi * LOG_STEP * np.sum(alpha**2 * u_grid)


# --- RPA energy of two coupled fragments: block determinant identity ---
rng = np.random.default_rng(4)
size = 4
root = rng.normal(size=(2 * size, 2 * size))
coulomb = root @ root.T / 8 + np.eye(2 * size)
chi0 = np.zeros((2 * size, 2 * size))
dressed = []
separate = 0.0
for start in (0, size):
    part = slice(start, start + size)
    r = rng.normal(size=(size, size))
    chi0[part, part] = -(r @ r.T) / 5
    inner = np.eye(size) - chi0[part, part] @ coulomb[part, part]
    separate += np.linalg.slogdet(inner)[1]
    dressed.append(np.linalg.solve(inner, chi0[part, part]))
total = np.linalg.slogdet(np.eye(2 * size) - chi0 @ coulomb)[1]
V = coulomb[:size, size:]
coupled = np.linalg.slogdet(np.eye(size) - dressed[0] @ V @ dressed[1] @ V.T)[1]
assert abs(total - separate - coupled) < 1e-9

# --- two plasma elements: zero-point energy against the local pair formula ---
mp.mp.dps = 70
n_a, n_b, distance = mp.mpf("0.1"), mp.mpf("0.001"), mp.mpf(10000)
w_a, w_b = mp.sqrt(4 * mp.pi * n_a), mp.sqrt(4 * mp.pi * n_b)
shift = mp.mpf(0)
for geometry in (1, 1, -2):
    coupling = mp.sqrt(n_a * n_b) * geometry / distance**3
    mean = (w_a**2 + w_b**2) / 2
    split = mp.sqrt(((w_a**2 - w_b**2) / 2)**2 + coupling**2)
    shift += (mp.sqrt(mean + split) + mp.sqrt(mean - split) - w_a - w_b) / 2
pair_zero_point = float(-shift * distance**6)
pair_formula = float(3 / (16 * mp.pi**1.5) * mp.sqrt(n_a * n_b)
                     / (mp.sqrt(n_a) + mp.sqrt(n_b)))
assert abs(pair_zero_point / pair_formula - 1) < 1e-8

# --- model density with exponential tail: N = 2, kappa = 1 ---
N_model, kappa_model = 2.0, 1.0
dr = 0.05
r = np.arange(dr, 60.0, dr)
shell = 4 * pi * r**2 * dr
n_model = N_model * kappa_model**3 / pi * np.exp(-2 * kappa_model * r)
s = np.sqrt(n_model)
pair = s[:, None] * s[None, :] / (s[:, None] + s[None, :])
c6_model_double = 3 / (16 * pi**1.5) * (shell @ pair @ shell)
c6_model = c6_from_alpha(alpha_local(u_grid, n_model, shell, 4 * pi * n_model))
assert abs(c6_model / c6_model_double - 1) < 1e-4
pole_model = C_VV10 * (2 * kappa_model)**4 + 4 * pi * n_model / 3
w0 = np.sqrt(pole_model)
pair = 1 / (w0[:, None] * w0[None, :] * (w0[:, None] + w0[None, :]))
c6_vv_double = 1.5 * ((shell * n_model) @ pair @ (shell * n_model))
c6_vv_model = c6_from_alpha(alpha_local(u_grid, n_model, shell, pole_model))
assert abs(c6_vv_model / c6_vv_double - 1) < 1e-4
log_rows = []
for u in (1e-2, 1e-4, 1e-6):
    direct = alpha_local([u], n_model, shell, 4 * pi * n_model)[0]
    R_u = np.log(np.sqrt(4 * N_model * kappa_model**3) / u) / kappa_model
    law = R_u**3 / 3 + pi**2 * R_u / (12 * kappa_model**2)
    assert abs(direct / law - 1) < 1e-3
    log_rows.append((u, direct, law))


# --- homogeneous gas: Lindhard response by integration over the Fermi sphere ---
def gas_response(n, q, u):
    k_fermi = (3 * pi**2 * n)**(1 / 3)
    x, w = np.polynomial.legendre.leggauss(80)
    k, wk = k_fermi * (x + 1) / 2, k_fermi * w / 2
    transition = q * q / 2 + q * k[:, None] * x[None, :]
    kernel = 2 * transition / (transition**2 + u * u)
    minus_chi0 = 2 * 2 * pi / (2 * pi)**3 * ((wk * k * k) @ kernel @ w)
    epsilon = 1 + 4 * pi / q**2 * minus_chi0
    return 1 - 1 / epsilon


for u in (0.0, 0.3):
    low_density = 4e-5 * pi / (4e-5 * pi + 0.25 + u * u)
    assert abs(gas_response(1e-5, 1.0, u) / low_density - 1) < 1e-2
gas_n = 1e-3
gas_wp = np.sqrt(4 * pi * gas_n)
gas_vf = (3 * pi**2 * gas_n)**(1 / 3)
gas_ratio = [gas_response(gas_n, f * gas_wp / gas_vf, gas_wp) / 0.5
             for f in (0.01, 1.0, 3.0)]
assert abs(gas_ratio[0] - 1) < 1e-3
assert gas_ratio[0] > gas_ratio[1] > gas_ratio[2]

# --- classical metal sphere, radius 1, plasma frequency 1 ---
eps_sphere = 1 + 1 / u_grid**2
c6_sphere = c6_from_alpha((eps_sphere - 1) / (eps_sphere + 2))
n_sphere, volume_sphere = np.array([1 / (4 * pi)]), np.array([4 * pi / 3])
c6_sphere_all = c6_from_alpha(alpha_local(u_grid, n_sphere, volume_sphere, 1.0))
c6_sphere_third = c6_from_alpha(alpha_local(u_grid, n_sphere, volume_sphere, 1 / 3))
assert abs(c6_sphere_third / c6_sphere - 1) < 1e-6
assert abs(c6_sphere / c6_sphere_all - 3 * np.sqrt(3)) < 1e-4

# --- benzene: PBE density ---
r_cc, r_ch = 1.40, 1.09
atoms = []
for j in range(6):
    direction = np.array([np.cos(j * pi / 3), np.sin(j * pi / 3), 0.0])
    atoms.append(("C", tuple(r_cc * direction)))
    atoms.append(("H", tuple((r_cc + r_ch) * direction)))
mol = gto.M(atom=atoms, basis={"C": "aug-cc-pvdz", "H": "cc-pvdz"}, verbose=0)
mf = dft.RKS(mol, xc="PBE").density_fit()
mf.chkfile = None
mf.grids.level = 1
mf.conv_tol = 1e-8
mf.with_df.build()
mf.kernel()
assert mf.converged
n_occ, n_core = mol.nelectron // 2, 6
orbitals, levels = mf.mo_coeff, mf.mo_energy
C_occ = orbitals[:, :n_occ]

grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
density, gradient = [], []
for start in range(0, len(grid.weights), 8000):
    ao = mol.eval_gto("GTOval_sph_deriv1", grid.coords[start:start + 8000])
    psi = [a @ C_occ for a in ao]
    density.append(2 * np.sum(psi[0]**2, axis=1))
    parts = [4 * np.sum(psi[0] * p, axis=1) for p in psi[1:]]
    gradient.append(np.sqrt(sum(p * p for p in parts)))
density, gradient = np.concatenate(density), np.concatenate(gradient)
used = density > 1e-18
n, slope = density[used], gradient[used] / density[used]
weight = grid.weights[used]
electrons = np.sum(weight * n)
assert abs(electrons - mol.nelectron) < 0.01

# --- local models for benzene ---
wp_sq = 4 * pi * n
c6_uncut = c6_from_alpha(alpha_local(u_grid, n, weight, wp_sq))
threshold_rows = []
for n_cut in (1e-3, 1e-4, 1e-5, 1e-6):
    m = n > n_cut
    c6_cut = c6_from_alpha(alpha_local(u_grid, n[m], weight[m], wp_sq[m]))
    threshold_rows.append((n_cut, np.sum(weight[m]) / (4 * pi), c6_cut))
keep = slope / 6 < np.sqrt(wp_sq) / (3 * pi**2 * n)**(1 / 3)
alpha_all = np.sum(weight[keep]) / (4 * pi)
c6_all = c6_from_alpha(alpha_local(u_grid, n[keep], weight[keep], wp_sq[keep]))
kept_electrons = np.sum(weight[keep] * n[keep])
pole_vv = C_VV10 * slope**4 + wp_sq / 3
alpha_vv = np.sum(weight * n / pole_vv)
c6_vv = c6_from_alpha(alpha_local(u_grid, n, weight, pole_vv))
c6_nogap = c6_from_alpha(alpha_local(u_grid, n, weight, wp_sq / 3))
assert abs(c6_nogap / c6_uncut - 3 * np.sqrt(3)) < 0.02
u_high = 1e5
f_sum_vv = u_high**2 * alpha_local([u_high], n, weight, pole_vv)[0]
assert abs(f_sum_vv - mol.nelectron) < 0.02

# --- direct RPA polarizability on PBE orbitals, carbon 1s frozen ---
C_act, C_virt = orbitals[:, n_core:n_occ], orbitals[:, n_occ:]
factors = []
for block in mf.with_df.loop():
    full = lib.unpack_tril(np.asarray(block))
    factors.append(((C_act.T @ full) @ C_virt).reshape(len(full), -1))
factors = np.vstack(factors)
hartree_kernel = 4 * factors.T @ factors
gaps = (levels[None, n_occ:] - levels[n_core:n_occ, None]).ravel()
dipole_ao = mol.intor("int1e_r")
dipole = np.array([(C_act.T @ d @ C_virt).ravel() for d in dipole_ao])


def alpha_rpa(u):
    matrix = hartree_kernel.copy()
    matrix[np.diag_indices_from(matrix)] += gaps + u * u / gaps
    response = solve(matrix, dipole.T, assume_a="pos", overwrite_a=True)
    return 4 * np.einsum("xp,px->x", dipole, response)


static_rpa = alpha_rpa(0.0)
x, w = np.polynomial.legendre.leggauss(8)
u_nodes, u_weights = 0.5 * (1 + x) / (1 - x), w / (1 - x)**2
alpha_nodes = np.array([alpha_rpa(u).mean() for u in u_nodes])
c6_rpa = 3 / pi * np.sum(u_weights * alpha_nodes**2)
vv_nodes = alpha_local(u_nodes, n, weight, pole_vv)
assert abs(3 / pi * np.sum(u_weights * vv_nodes**2) / c6_vv - 1) < 1e-2

# Independent static check: finite field, Hartree potential updated, xc frozen.
overlap = mf.get_ovlp()
SC = overlap @ orbitals
fock0 = (SC * levels) @ SC.T
dm0 = 2 * C_occ @ C_occ.T
dm, field = dm0.copy(), 0.002
for _ in range(26):
    vj = mf.with_df.get_jk(dm - dm0, hermi=1, with_k=False)[0]
    _, c = eigh(fock0 + field * dipole_ao[0] + vj, overlap)
    dm = dm + 0.35 * (2 * c[:, :n_occ] @ c[:, :n_occ].T - dm)
alpha_field = -np.sum(dipole_ao[0] * (dm - dm0)) / field
assert abs(alpha_field / static_rpa[0] - 1) < 5e-3

# Both remedies must bring C6 closer to the RPA comparison value.
error_uncut = abs(np.log(c6_uncut / c6_rpa))
assert c6_uncut > c6_rpa
assert abs(np.log(c6_all / c6_rpa)) < error_uncut
assert abs(np.log(c6_vv / c6_rpa)) < error_uncut

# --- tail scales from the highest occupied PBE level ---
homo = levels[n_occ - 1]
kappa = np.sqrt(-2 * homo)
tail_gap = np.sqrt(C_VV10) * (2 * kappa)**2
cut_scale = np.sqrt(4 * pi) / (3 * pi**2)**(1 / 3)
n_border = (2 * kappa / (6 * cut_scale))**6
near_tail = (n > 5e-5) & (n < 2e-4)
to_ev = physical_constants["Hartree energy in eV"][0]
to_ang = physical_constants["Bohr radius"][0] * 1e10
c6_unit = to_ev * to_ang**6

print(f"pair n=0.1, 0.001 bohr^-3: C6 density, zero-point {pair_zero_point:.8f} a.u.")
print(f"pair n=0.1, 0.001 bohr^-3: C6 density, formula    {pair_formula:.8f} a.u.")
print(f"model tail: N = {N_model:.0f}, kappa = {kappa_model:.1f} bohr^-1")
for u, direct, law in log_rows:
    print(f"model u={u:.0e} hartree: alpha {direct:.3f}, log law {law:.3f} bohr^3")
print(f"model C6 uncut: frequency {c6_model:.3f}, double {c6_model_double:.3f} a.u.")
print(f"model C6 VV10: frequency {c6_vv_model:.4f}, double {c6_vv_double:.4f} a.u.")
print(f"gas n = {gas_n:.3f} bohr^-3: plasma frequency {gas_wp:.4f} hartree")
for f, ratio in zip((0.01, 1.0, 3.0), gas_ratio):
    print(f"gas q v_F/w_p = {f:.2f}: response/local at u=w_p {ratio:.4f}")
print(f"metal sphere R=1, w_p=1: C6 classical {c6_sphere:.5f} a.u.")
print(f"metal sphere R=1, w_p=1: C6 local ALL {c6_sphere_all:.5f} a.u.")
print(f"benzene bond lengths: CC {r_cc:.2f}, CH {r_ch:.2f} angstrom")
print(f"benzene basis functions: {mol.nao}")
print(f"benzene electrons on grid: {electrons:.4f}")
for n_cut, a0, c6_cut in threshold_rows:
    print(f"threshold {n_cut:.0e} bohr^-3: alpha(0) {a0:.1f} bohr^3, C6 {c6_cut:.0f} a.u.")
print(f"uncut ALL C6: {c6_uncut:.0f} a.u.")
print(f"uncut C6 share removed by ALL cutoff: {100*(1-c6_all/c6_uncut):.1f} percent")
print(f"ALL with cutoff: alpha(0) {alpha_all:.1f} bohr^3, C6 {c6_all:.0f} a.u.")
print(f"ALL electrons kept: {kept_electrons:.3f}")
print(f"VV10 constant C: {C_VV10:.4f}")
print(f"VV10: alpha(0) {alpha_vv:.1f} bohr^3, C6 {c6_vv:.0f} a.u.")
print(f"VV10 f-sum: {f_sum_vv:.3f} electrons")
print(f"VV10 without gap (C=0): C6 {c6_nogap:.0f} a.u.")
print(f"RPA static alpha: in-plane {static_rpa[0]:.2f}, normal {static_rpa[2]:.2f} bohr^3")
print(f"finite-field in-plane alpha: {alpha_field:.2f} bohr^3")
print(f"RPA mean alpha(0): {static_rpa.mean():.2f} bohr^3")
print(f"RPA C6: {c6_rpa:.0f} a.u.")
print(f"C6/RPA: uncut {c6_uncut/c6_rpa:.2f}, ALL {c6_all/c6_rpa:.2f}, VV10 {c6_vv/c6_rpa:.2f}")
print(f"C6 in eV angstrom^6: ALL {c6_all*c6_unit:.0f}, VV10 {c6_vv*c6_unit:.0f}")
print(f"RPA C6 in eV angstrom^6: {c6_rpa*c6_unit:.0f}")
print(f"PBE highest occupied level: {homo:.4f} hartree")
print(f"tail decay 2 kappa from that level: {2*kappa:.3f} bohr^-1")
print(f"median |grad n|/n for n = 5e-5 to 2e-4: {np.median(slope[near_tail]):.3f} bohr^-1")
print(f"VV10 tail gap: {tail_gap:.4f} hartree; gap/|level| {tail_gap/abs(homo):.4f}")
print(f"ALL border density in exponential tail: {n_border:.2e} bohr^-3")
print("verified")
```

Running it gives:

```
pair n=0.1, 0.001 bohr^-3: C6 density, zero-point 0.00096802 a.u.
pair n=0.1, 0.001 bohr^-3: C6 density, formula    0.00096802 a.u.
model tail: N = 2, kappa = 1.0 bohr^-1
model u=1e-02 hartree: alpha 64.601, log law 64.600 bohr^3
model u=1e-04 hartree: alpha 367.400, log law 367.400 bohr^3
model u=1e-06 hartree: alpha 1104.958, log law 1104.958 bohr^3
model C6 uncut: frequency 255.503, double 255.503 a.u.
model C6 VV10: frequency 16.5034, double 16.5034 a.u.
gas n = 0.001 bohr^-3: plasma frequency 0.1121 hartree
gas q v_F/w_p = 0.01: response/local at u=w_p 1.0000
gas q v_F/w_p = 1.00: response/local at u=w_p 0.7212
gas q v_F/w_p = 3.00: response/local at u=w_p 0.0710
metal sphere R=1, w_p=1: C6 classical 0.43301 a.u.
metal sphere R=1, w_p=1: C6 local ALL 0.08333 a.u.
benzene bond lengths: CC 1.40, CH 1.09 angstrom
benzene basis functions: 168
benzene electrons on grid: 42.0000
threshold 1e-03 bohr^-3: alpha(0) 63.9 bohr^3, C6 1144 a.u.
threshold 1e-04 bohr^-3: alpha(0) 115.8 bohr^3, C6 1785 a.u.
threshold 1e-05 bohr^-3: alpha(0) 190.8 bohr^3, C6 2299 a.u.
threshold 1e-06 bohr^-3: alpha(0) 297.8 bohr^3, C6 2669 a.u.
uncut ALL C6: 3359 a.u.
uncut C6 share removed by ALL cutoff: 61.6 percent
ALL with cutoff: alpha(0) 75.7 bohr^3, C6 1290 a.u.
ALL electrons kept: 33.184
VV10 constant C: 0.0093
VV10: alpha(0) 62.6 bohr^3, C6 1783 a.u.
VV10 f-sum: 42.000 electrons
VV10 without gap (C=0): C6 17452 a.u.
RPA static alpha: in-plane 75.60, normal 39.69 bohr^3
finite-field in-plane alpha: 75.62 bohr^3
RPA mean alpha(0): 63.63 bohr^3
RPA C6: 1545 a.u.
C6/RPA: uncut 2.17, ALL 0.83, VV10 1.15
C6 in eV angstrom^6: ALL 771, VV10 1065
RPA C6 in eV angstrom^6: 923
PBE highest occupied level: -0.2318 hartree
tail decay 2 kappa from that level: 1.362 bohr^-1
median |grad n|/n for n = 5e-5 to 2e-4: 1.964 bohr^-1
VV10 tail gap: 0.1788 hartree; gap/|level| 0.7715
ALL border density in exponential tail: 6.04e-05 bohr^-3
verified
```
